**The Robertson–Schrödinger inequality**

The product of the variances of two observables in one state is bounded below by the sum of two terms: a quarter of the squared modulus of the mean commutator, and the square of the symmetrized covariance. The bound follows from the positivity of an inner product. It is derived here for pure and mixed states, with the domain conditions that unbounded operators require, and then applied to the position of a thermal oscillator at two times.

**1. Premises and conventions**

The inner product ⟨φ|χ⟩ is linear in χ and antilinear in φ, and ‖φ‖² = ⟨φ|φ⟩. An asterisk denotes complex conjugation. The commutator is [A,B] = AB − BA and the anticommutator is {A,B} = AB + BA.

The observables A and B are self-adjoint operators. The property used below is symmetry: ⟨Aφ|χ⟩ = ⟨φ|Aχ⟩ for φ and χ in the domain of A, and likewise for B.

The state is a density operator with spectral decomposition

ρ = Σₖ pₖ |ψₖ⟩⟨ψₖ|, pₖ > 0, Σₖ pₖ = 1, ‖ψₖ‖ = 1.

A pure state has a single term. Two conditions connect the state to the observables.

(i) Each ψₖ lies in the domain of AB and in the domain of BA. Hence Aψₖ and Bψₖ exist, Bψₖ lies in the domain of A, and Aψₖ lies in the domain of B.

(ii) The second moments ⟨A²⟩ = Σₖ pₖ‖Aψₖ‖² and ⟨B²⟩ = Σₖ pₖ‖Bψₖ‖² are finite.

In a finite-dimensional space both conditions hold for every state and every pair of Hermitian matrices.

The means are a = ⟨A⟩ = Σₖ pₖ⟨ψₖ|Aψₖ⟩ and b = ⟨B⟩, defined in the same way. They are real because A and B are symmetric. The means of the products are ⟨AB⟩ = Σₖ pₖ⟨ψₖ|ABψₖ⟩ and ⟨BA⟩ = Σₖ pₖ⟨ψₖ|BAψₖ⟩. All these sums converge absolutely. For the first, |⟨ψₖ|Aψₖ⟩| ≤ ‖Aψₖ‖ ≤ (1 + ‖Aψₖ‖²)/2. For the products, symmetry gives ⟨ψₖ|ABψₖ⟩ = ⟨Aψₖ|Bψₖ⟩, whose modulus is at most (‖Aψₖ‖² + ‖Bψₖ‖²)/2. Condition (ii) makes the weighted sums of these bounds finite.

The variance and the symmetrized covariance are

Var(A) = Σₖ pₖ‖(A − a)ψₖ‖² = ⟨A²⟩ − a²,

Cov(A,B) = ½⟨{A,B}⟩ − ab.

The claim is

Var(A) Var(B) ≥ ¼|⟨[A,B]⟩|² + Cov(A,B)². (1)

**2. An inner product that includes the weights**

Consider sequences u = (u₁, u₂, …) of Hilbert-space vectors with Σₖ pₖ‖uₖ‖² finite. For two such sequences define

(u,v) = Σₖ pₖ⟨uₖ|vₖ⟩.

This form is linear in v, satisfies (v,u) = (u,v)*, and obeys (u,u) ≥ 0. Since each pₖ is positive, (u,u) = 0 requires uₖ = 0 for every k. It is therefore an inner product.

Choose the two sequences

uₖ = (A − a)ψₖ, vₖ = (B − b)ψₖ.

Their squared norms are the variances, (u,u) = Var(A) and (v,v) = Var(B). Write z = (u,v).

**3. The Cauchy–Schwarz step with its remainder**

Suppose first that Var(A) > 0, and set λ = z/Var(A). Expanding the squared norm of v − λu gives

(v − λu, v − λu) = Var(B) − λ(v,u) − λ*(u,v) + |λ|² Var(A).

Since (v,u) = z*, the second and third terms each equal −|z|²/Var(A), and the last equals +|z|²/Var(A). Therefore

(v − λu, v − λu) = Var(B) − |z|²/Var(A).

Multiplication by Var(A) yields the identity

Var(A) Var(B) − |z|² = Var(A) Σₖ pₖ‖(B − b)ψₖ − λ(A − a)ψₖ‖². (2)

The right side is nonnegative, so

Var(A) Var(B) ≥ |z|². (3)

If Var(A) = 0, then every uₖ vanishes. Hence z = 0, and (3) holds as 0 = 0.

**4. The overlap in terms of operator means**

Expand one term of z, using that a and b are real:

⟨(A − a)ψₖ|(B − b)ψₖ⟩ = ⟨Aψₖ|Bψₖ⟩ − b⟨Aψₖ|ψₖ⟩ − a⟨ψₖ|Bψₖ⟩ + ab.

By condition (i) and the symmetry of A, the first term is ⟨ψₖ|ABψₖ⟩. Weighting by pₖ and summing gives

z = ⟨AB⟩ − ba − ab + ab = ⟨AB⟩ − ab.

The complex conjugate follows from ⟨Aψₖ|Bψₖ⟩* = ⟨Bψₖ|Aψₖ⟩ = ⟨ψₖ|BAψₖ⟩:

z* = ⟨BA⟩ − ab.

Half the sum and half the difference of these two equations are

Re z = (z + z*)/2 = ½⟨{A,B}⟩ − ab = Cov(A,B),

i Im z = (z − z*)/2 = ½⟨[A,B]⟩.

The second line shows that ⟨[A,B]⟩ is purely imaginary and that (Im z)² = ¼|⟨[A,B]⟩|². Consequently

|z|² = (Re z)² + (Im z)² = Cov(A,B)² + ¼|⟨[A,B]⟩|². (4)

Inserting (4) into (3) proves (1).

**5. When equality holds**

For Var(A) > 0, identity (2) decides the question. Equality in (1) holds if and only if one complex number λ satisfies

(B − b)ψₖ = λ(A − a)ψₖ for every k. (5)

The identity fixes this number as λ = z/Var(A), so

Re λ = Cov(A,B)/Var(A), Im λ = ⟨[A,B]⟩/(2i Var(A)).

For a mixed state the same λ must serve all the vectors ψₖ. For Var(A) = 0, both sides of (1) vanish and equality holds.

**6. Robertson's and Kennard's inequalities**

Cov(A,B) is real, so its square is nonnegative. Dropping it from (1) and taking square roots gives Robertson's inequality for the standard deviations σ_A = √Var(A) and σ_B = √Var(B):

σ_A σ_B ≥ ½|⟨[A,B]⟩|. (6)

Now let A = x, the multiplication by the coordinate on the real line, and B = p = −iħ d/dx. For ψ in the domains of both xp and px, the product rule gives

xpψ − pxψ = −iħxψ′ + iħ(ψ + xψ′) = iħψ.

Hence ⟨[x,p]⟩ = iħ for any state that satisfies (i) and (ii), and (6) becomes Kennard's inequality

σₓσₚ ≥ ħ/2. (7)

The covariance term also has a direct meaning. Let every ψₖ lie in the domain of A² as well, let Var(A) > 0, and define B′ = B + κA with κ real. Then

Var(B′) = Var(B) + 2κ Cov(A,B) + κ² Var(A),

Cov(A,B′) = Cov(A,B) + κ Var(A),

⟨[A,B′]⟩ = ⟨[A,B]⟩.

In the combination Var(A)Var(B′) − Cov(A,B′)², the terms in κ and κ² cancel, which leaves

Var(A)Var(B′) − Cov(A,B′)² = Var(A)Var(B) − Cov(A,B)².

The choice κ = −Cov(A,B)/Var(A) makes Cov(A,B′) zero. The Robertson–Schrödinger inequality for A and B is thus Robertson's inequality for A and the part of B that is uncorrelated with A.

**7. A thermal oscillator observed at two times**

Let a mode of mass M and angular frequency ω have the Hamiltonian H = p²/(2M) + Mω²x²/2. Define the lengths and momenta

x₀ = √(ħ/(2Mω)), p₀ = √(ħMω/2), x₀p₀ = ħ/2, p₀/(Mω) = x₀.

With ladder operators c and c† that obey [c,c†] = 1,

x = x₀(c + c†), p = −ip₀(c − c†), H = ħω(c†c + ½).

The eigenvectors |n⟩ of c†c satisfy c|n⟩ = √n |n−1⟩ and c†|n⟩ = √(n+1) |n+1⟩. The thermal state at temperature T has the weights

pₙ = (1 − q)qⁿ, q = exp(−ħω/(k_B T)), n = 0, 1, 2, …

Its mean phonon number is n̄ = Σₙ n pₙ = q/(1 − q). Solving for the temperature gives

T = ħω/[k_B ln(1 + 1/n̄)].

Each |n⟩ is mapped by x and p to a finite combination of number states, so condition (i) holds. The second moments computed next are finite, so condition (ii) holds.

The operators c, c†, c² and (c†)² have no diagonal elements in the number basis. Therefore ⟨x⟩ = ⟨p⟩ = 0. In x² and p² the surviving part is cc† + c†c = 2c†c + 1, which gives

Var(x) = x₀²(2n̄ + 1), Var(p) = p₀²(2n̄ + 1).

In the anticommutator the terms with one c and one c† cancel:

{x,p} = −2ix₀p₀(c² − (c†)²), so Cov(x,p) = 0.

At equal times the covariance term vanishes, and σₓσₚ = (2n̄ + 1)ħ/2. The position at time t in the Heisenberg picture is xₜ = exp(iHt/ħ) x exp(−iHt/ħ). Put θ = ωt. Acting on |n⟩, the two exponentials around c contribute the phases exp(−iEₙt/ħ) and exp(iEₙ₋₁t/ħ), where Eₙ = ħω(n + ½). Their product is exp(−iθ). Thus c becomes c exp(−iθ), its adjoint becomes c† exp(iθ), and

xₜ = x₀(c e^(−iθ) + c† e^(iθ)) = x cos θ + [p/(Mω)] sin θ.

Take A = x and B = xₜ. The thermal state commutes with H, so Var(xₜ) = Var(x). The other two ingredients follow from Cov(x,p) = 0 and [x,p] = iħ:

Cov(x,xₜ) = Var(x) cos θ = x₀²(2n̄ + 1) cos θ,

[x,xₜ] = iħ sin θ/(Mω) = 2ix₀² sin θ.

Inequality (1) now reads

x₀⁴(2n̄ + 1)² ≥ x₀⁴ sin²θ + x₀⁴(2n̄ + 1)² cos²θ. (8)

The ratio r of the right side to the left side is

r = cos²θ + sin²θ/(2n̄ + 1)². (9)

The first term comes from the covariance and the second from the commutator. For n̄ = 0 the ratio is 1 at every θ, so the ground state gives equality. For n̄ > 0 and sin θ ≠ 0 the inequality is strict.

**8. Numerical illustration: a silicon nitride beam**

Consider a model flexural mode of a silicon nitride beam, treated as the single harmonic oscillator of section 7. The coordinate x is the displacement at the middle of the beam. The mode has an assumed effective mass M = 2 × 10⁻¹⁴ kg and an assumed frequency f = ω/(2π) = 2 × 10⁶ s⁻¹. It is in a thermal state with mean phonon number n̄ = 5, which in this model corresponds to T = 5.26 × 10⁻⁴ K.

The zero-point length is x₀ = 1.45 × 10⁻¹⁴ m, and the thermal standard deviation of the position is σₓ = 4.80 × 10⁻¹⁴ m. At equal times the product σₓσₚ is 11 times Kennard's bound ħ/2.

Compare now the position at time zero with the position one eighth of a period later, at t = 1/(8f) = 6.25 × 10⁻⁸ s, where θ = π/4. The terms of (1) are:

- Product of variances: Var(x)Var(xₜ) = 5.33 × 10⁻⁵⁴ m⁴.
- Covariance term: Cov(x,xₜ)² = 2.66 × 10⁻⁵⁴ m⁴.
- Commutator term: ¼|⟨[x,xₜ]⟩|² = 2.20 × 10⁻⁵⁶ m⁴.

The two lower terms add up to a fraction r = 0.504 of the product of variances. Robertson's inequality retains the commutator term alone, which is a fraction 0.00413 of that product. At this delay the covariance term is the larger part of the bound.

Subtracting the covariance term from the product of variances leaves 121 times the commutator term. This factor is (2n̄ + 1)², the square of the equal-time ratio σₓσₚ/(ħ/2): removing the correlation between the two positions recovers the same thermal excess over the quantum bound.